# Gap anisotropy, the transition temperature and its loss to impurity scattering: test program

```python
"""Gap anisotropy, Tc and impurity scattering.

Result under test: for the linearized Eliashberg equations the Tc of an
anisotropic kernel is never below that of its Fermi-surface average, and
non-magnetic scattering lowers Tc towards that averaged value.
In a weak-coupling model that leaves out the phonon part of Z, with kernel
lam*(1+a_k)*(1+a_k'), <a>=0:
    1/lam = L(T) + <a^2> L_G(T),
    clean limit, Tc << cutoff: Tc/Tc_iso = exp(<a^2>/(lam*(1+<a^2>))).
The Eliashberg equations with an Einstein phonon give a smaller ratio:
1.47 instead of 1.56 at lam=0.25, <a^2>=0.125.
Symbols: T = k_B*temperature in meV; w = patch weights on the Fermi line;
lam = coupling matrix between patches; gam = hbar/(2 tau) in meV;
rho = top eigenvalue of the symmetric pairing operator (rho=0 at Tc).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import digamma

OMEGA = 20.0      # Einstein phonon energy, meV
W_C = 20.0        # weak-coupling cutoff, meV
KB = sc.k / sc.e * 1e3   # meV per kelvin
pi = np.pi


def phonon(l, T):
    return OMEGA**2 / (OMEGA**2 + (2 * pi * T * l)**2)


def operator(T, lam, w, gam=None, N=40, average_z=False):
    """Pairing operator in units of pi*T, even-frequency sector n >= 0."""
    n = np.arange(N)
    pair = phonon(n[:, None] - n, T) + phonon(n[:, None] + n + 1, T)
    self_sum = 2 * np.cumsum(phonon(n, T)) - 1
    row = lam @ w
    if average_z:
        row = np.full(len(w), w @ row)
    s = np.sqrt(w)
    K = np.kron(np.outer(s, s) * lam, pair)
    K -= np.diag((2 * n + 1 + row[:, None] * self_sum).ravel())
    if gam is not None:
        C = np.diag(gam @ w) - np.outer(s, s) * gam
        K -= np.kron(C, np.eye(N)) / (pi * T)
    return K


def rho(T, *args, **kw):
    return np.linalg.eigvalsh(operator(T, *args, **kw))[-1]


def find_tc(*args, **kw):
    return brentq(lambda T: rho(T, *args, **kw), 0.3, 15.0, xtol=1e-12)


def gap_eigenvalue(T, lam, w, G, N):
    """Largest eigenvalue of the original gap equation, both frequency signs."""
    n = np.arange(-N, N)
    om = pi * T * (2 * n + 1)
    m = np.arange(-20000, 20000)
    S = (phonon(n[:, None] - m, T) * np.sign(2 * m + 1)).sum(axis=1)
    Z = 1 + pi * T * (lam @ w)[:, None] * S / om + G / abs(om)
    M = np.kron(lam * w, phonon(n[:, None] - n, T) * pi * T / abs(om))
    M += G * np.kron(np.ones_like(lam) * w, np.diag(1 / abs(om)))
    return np.linalg.eigvals(M / Z.ravel()[:, None]).real.max()


# Fermi line: a = A cos(4 theta), sampled at Gauss-Chebyshev nodes
A = 0.5
P = 6
a = A * np.cos(pi * (np.arange(P) + 0.5) / P)
w = np.full(P, 1 / P)
a2 = w @ a**2
theta = np.linspace(0, 2 * pi, 4001)[:-1]
assert abs(a2 - np.mean((A * np.cos(4 * theta))**2)) < 1e-12
assert abs(w @ a) < 1e-14
ones = np.ones((P, P))

# ---------- strong coupling ----------
lam0 = 1.0
lam = lam0 * np.outer(1 + a, 1 + a)
one = np.array([1.0])
lam_iso = np.array([[w @ lam @ w]])
tc_iso = find_tc(lam_iso, one)
assert abs(find_tc(lam_iso, one, N=80) / tc_iso - 1) < 1e-4
tc_clean = find_tc(lam, w)

# rho changes sign once and tends to -1 at high temperature
signs = np.sign([rho(T, lam, w) for T in np.geomspace(0.3, 15, 25)])
assert np.count_nonzero(np.diff(signs)) == 1
rho_hot = rho(10 * OMEGA, lam, w)
assert abs(rho_hot + 1) < 0.01

# symmetric operator against the original gap equation
for G in (0.0, 5.0):
    t = find_tc(lam, w, G * ones, N=24)
    assert abs(gap_eigenvalue(t, lam, w, G, 24) - 1) < 1e-5

# residual of the isotropic solution in the anisotropic equation
phi0 = np.linalg.eigh(operator(tc_iso, lam_iso, one))[1][:, -1]
res = operator(tc_iso, lam, w) @ np.kron(np.sqrt(w), phi0)
expected = np.kron(np.sqrt(w) * a, (2 * np.arange(40) + 1) * phi0)
assert np.allclose(res, expected, atol=1e-8)

# random kernels, weights and scatterers: ordering of Tc, sign of impurity term
rng = np.random.default_rng(4)
n_random = 15
for _ in range(n_random):
    wr = rng.uniform(0.5, 1.5, 4)
    wr /= wr.sum()
    lr = rng.uniform(0.3, 2.0, (4, 4))
    lr = (lr + lr.T) / 2
    gr = rng.uniform(0, 4.0, (4, 4))
    gr = (gr + gr.T) / 2
    t_iso = find_tc(np.array([[wr @ lr @ wr]]), one, N=24)
    t0 = find_tc(lr, wr, N=24)
    t1 = find_tc(lr, wr, gr, N=24)
    t2 = find_tc(lr, wr, 3 * gr, N=24)
    assert t_iso < t2 < t1 < t0
    f = rng.normal(size=(4, 24))
    u = (np.sqrt(wr)[:, None] * f).ravel()
    dK = operator(2.0, lr, wr, gr, N=24) - operator(2.0, lr, wr, N=24)
    direct = sum(wr[i] * wr[j] * gr[i, j] * np.sum((f[i] - f[j])**2)
                 for i in range(4) for j in range(4))
    assert abs(u @ dK @ u + direct / (2 * pi * 2.0)) < 1e-9

# kernel lam0*(1+a_k*a_k') with |a|<1 and one phonon shape: constant row
# average, no gain
tc_flat = find_tc(lam0 * (1 + np.outer(a, a)), w)
assert abs(tc_flat - tc_iso) < 1e-8

# anisotropic Z reduces the gain
tc_avg_z = find_tc(lam, w, average_z=True)
assert tc_avg_z > tc_clean > tc_iso

# impurities: monotonic fall, 1/gam approach to the averaged value
gammas = [0.0, 1.0, 10.0, 100.0, 1000.0]
strong = [find_tc(lam, w, G * ones) for G in gammas]
assert np.all(np.diff(strong) < 0) and strong[-1] > tc_iso
d1 = find_tc(lam, w, 2e4 * ones) - tc_iso
d2 = find_tc(lam, w, 4e4 * ones) - tc_iso
assert abs(d1 / d2 - 2) < 0.04

# scattering only inside a>0 and inside a<0 regions leaves part of the gain
same = (np.sign(a)[:, None] == np.sign(a)).astype(float)
tc_blocks = find_tc(lam, w, 1e4 * same)
assert tc_iso + 0.1 * (tc_clean - tc_iso) < tc_blocks < tc_clean


# ---------- weak coupling, separable kernel ----------
def log_sum(T, G=0.0):
    return W_C / (W_C - G) * (digamma(0.5 + W_C / (2 * pi * T))
                              - digamma(0.5 + G / (2 * pi * T)))


def weak_tc(lm, aa, G=0.0):
    def f(y):
        T = np.exp(y)
        return log_sum(T) + aa * log_sum(T, G) - 1 / lm
    return np.exp(brentq(f, np.log(1e-8 * W_C), np.log(0.5 * W_C),
                         xtol=1e-13))


def digamma_law(t_clean, aa, G):
    c = aa / (1 + aa)

    def f(y):
        x = G / (2 * pi * np.exp(y))
        return y - np.log(t_clean) + c * (digamma(0.5 + x) - digamma(0.5))
    top = np.log(t_clean)
    return np.exp(brentq(f, top - 20, top + 1e-9, xtol=1e-13))


def explicit_sum(T, G, lm):
    """Right side of the gap equation; impurity equation solved numerically."""
    N = 20000
    om = pi * T * (2 * np.arange(N) + 1)
    M = (om + G)[:, None, None] * np.eye(P) - G * ones * w
    rhs = np.broadcast_to((1 + a)[None, :, None], (N, P, 1))
    phi = np.linalg.solve(M, rhs)[:, :, 0]
    total = 2 * pi * T * np.sum(W_C / (W_C + om) * (phi @ (w * (1 + a))))
    tail = (1 + a2) * W_C / (2 * pi * T * N)
    return lm * (total + tail)


lw = 0.25
weak_iso = weak_tc(lw, 0.0)
weak = [weak_tc(lw, a2, G) for G in gammas]
for G, t in zip(gammas, weak):
    assert abs(explicit_sum(t, G, lw) - 1) < 3e-6
assert np.all(np.diff(weak) < 0) and weak[-1] > weak_iso
mk_factor = np.exp(a2 / (lw * (1 + a2)))
# corrections of order (2 pi Tc/cutoff)^2/24 are left out of the exponential
assert abs(np.log(weak[0] / weak_iso / mk_factor)) < 2e-3
bcs_iso = 2 * np.exp(np.euler_gamma) / pi * W_C * np.exp(-1 / lw)
assert abs(bcs_iso / weak_iso - 1) < 2e-3

# digamma law and initial slope where Tc is far below the cutoff
small = weak_tc(0.1, a2)
assert abs(np.log(weak_tc(0.1, a2, small)
                  / digamma_law(small, a2, small))) < 5e-4
h = 1e-3 * small
slope = (weak_tc(0.1, a2, h) - small) / h
slope_law = -pi / 4 * a2 / (1 + a2)
assert abs(slope / slope_law - 1) < 0.01

# digamma law meets the averaged Tc at gam = cutoff, then undershoots
law = [digamma_law(weak[0], a2, G) for G in gammas]
law_cut = digamma_law(weak[0], a2, W_C)
assert abs(law_cut / weak_iso - 1) < 3e-3
assert law[3] < weak_iso < weak[3]

# ---------- output ----------
print(f"phonon energy and weak-coupling cutoff: {OMEGA:.1f}, {W_C:.1f} meV")
print(f"anisotropy amplitude A = {A:.2f}, <a^2> = {a2:.4f}")
print(f"WEAK COUPLING, lambda = {lw:.2f}")
print(f"Tc averaged kernel: {weak_iso/KB:.4f} K = {weak_iso:.5f} meV")
print(f"Tc averaged kernel, BCS logarithm: {bcs_iso/KB:.4f} K")
print(f"Tc anisotropic clean: {weak[0]/KB:.4f} K = {weak[0]:.5f} meV")
print(f"Tc ratio, full equation: {weak[0]/weak_iso:.4f}")
print(f"Tc ratio, Markowitz-Kadanoff exponential: {mk_factor:.4f}")
print("hbar/(2tau) [meV], Tc full [K], Tc digamma law [K]:")
for G, t, q in zip(gammas, weak, law):
    print(f"  {G:7.1f}  {t/KB:.4f}  {q/KB:.4f}")
print(f"digamma law at hbar/(2tau)=cutoff: {law_cut/KB:.4f} K")
print(f"initial slope d(kB Tc)/d(hbar/2tau), law for Tc << cutoff: {slope_law:.5f}")
print(f"same slope, full equation at lambda=0.1: {slope:.5f}")
print(f"STRONG COUPLING, lambda0 = {lam0:.2f}")
print(f"Tc averaged kernel: {tc_iso/KB:.4f} K = {tc_iso:.5f} meV")
print(f"Tc anisotropic clean: {tc_clean/KB:.4f} K = {tc_clean:.5f} meV")
print(f"Tc ratio: {tc_clean/tc_iso:.5f}")
print(f"Tc ratio with Z averaged over the surface: {tc_avg_z/tc_iso:.5f}")
print(f"Tc for constant row average: {tc_flat/KB:.4f} K")
print("hbar/(2tau) [meV], Tc [K], fraction of gain left:")
for G, t in zip(gammas, strong):
    print(f"  {G:7.1f}  {t/KB:.4f}  {(t-tc_iso)/(tc_clean-tc_iso):.4f}")
print(f"excess-Tc ratio when large scattering is doubled: {d1/d2:.4f}")
left = (tc_blocks - tc_iso) / (tc_clean - tc_iso)
print(f"disconnected strong scattering: Tc = {tc_blocks/KB:.4f} K")
print(f"disconnected strong scattering: fraction left = {left:.4f}")
print(f"rho at kB*T = 10 phonon energies: {rho_hot:.5f}")
print(f"random kernels with correct ordering of Tc: {n_random}")
print("verified")
```

Printed output:

```
phonon energy and weak-coupling cutoff: 20.0, 20.0 meV
anisotropy amplitude A = 0.50, <a^2> = 0.1250
WEAK COUPLING, lambda = 0.25
Tc averaged kernel: 4.8233 K = 0.41564 meV
Tc averaged kernel, BCS logarithm: 4.8199 K
Tc anisotropic clean: 7.5302 K = 0.64890 meV
Tc ratio, full equation: 1.5612
Tc ratio, Markowitz-Kadanoff exponential: 1.5596
hbar/(2tau) [meV], Tc full [K], Tc digamma law [K]:
      0.0  7.5302  7.5302
      1.0  6.9046  6.7891
     10.0  5.7334  5.2642
    100.0  5.0724  3.9492
   1000.0  4.8718  2.9615
digamma law at hbar/(2tau)=cutoff: 4.8288 K
initial slope d(kB Tc)/d(hbar/2tau), law for Tc << cutoff: -0.08727
same slope, full equation at lambda=0.1: -0.08709
STRONG COUPLING, lambda0 = 1.00
Tc averaged kernel: 26.6020 K = 2.29239 meV
Tc anisotropic clean: 28.6326 K = 2.46737 meV
Tc ratio: 1.07633
Tc ratio with Z averaged over the surface: 1.27606
Tc for constant row average: 26.6020 K
hbar/(2tau) [meV], Tc [K], fraction of gain left:
      0.0  28.6326  1.0000
      1.0  28.5227  0.9459
     10.0  27.9117  0.6450
    100.0  26.9493  0.1710
   1000.0  26.6460  0.0217
excess-Tc ratio when large scattering is doubled: 1.9982
disconnected strong scattering: Tc = 28.2515 K
disconnected strong scattering: fraction left = 0.8123
rho at kB*T = 10 phonon energies: -0.99975
random kernels with correct ordering of Tc: 15
verified
```
